**Image charges and oxide-charge disorder under a metal gate**

The program treats a channel at distance *d* from a metal gate, with random fixed charges of areal density *n* at distance *s* from the channel. It asserts that the charge-image potential agrees with a finite-difference solution of Poisson's equation, and that the formulas for charges on the far side and for a screening sheet with air above it do so too. It also asserts that the logarithmic formula for the total variance agrees with a real-space integral over random charges. The rms potential smoothed over a length *L* is compared with simulated maps of random charges. For *n* = 2×10¹¹ cm⁻², *s* = 1 nm and *L* = 50 nm in SiO₂, moving the gate from 30 to 5 nm lowers the smoothed rms from 22.1 to 4.3 mV, but the total only from 68.3 to 41.8 mV. With 10¹² cm⁻² mobile electrons in the channel, the reduction of the smoothed part shrinks from a factor of 5.1 to 1.3.

## Check in Python

```python
"""Result under test: a metal gate at distance d from a thin channel turns each
fixed oxide charge (distance s from the channel) into a charge-image pair.
Channel potential per charge in Fourier space, uniform permittivity eps:
    phi(q) = e/(2 eps q) * exp(-q s) * (1 - exp(-2 q (d-s)))
Total variance for uncorrelated charges of areal density n:
    sigma^2 = n e^2/(8 pi eps^2) * ln(d^2/(s(2d-s)))
Hence a closer gate removes long-wavelength disorder and spares short waves.
Lengths in nm, potentials in V, areal densities in nm^-2 inside the code.
L is the standard deviation of the Gaussian window that isolates long puddles.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded
from scipy.ndimage import gaussian_filter
from scipy.special import expit, j0

E0 = const.e / const.epsilon_0 * 1e9        # e/epsilon_0 in V nm
EPS = 3.9                                   # relative permittivity of oxide
N_CHARGE = 2e11 * 1e-14                     # nm^-2
S = 1.0                                     # charge-channel distance, nm
L = 50.0                                    # smoothing length, nm
KT = const.k * 300.0 / const.e              # eV
GATES = (300.0, 30.0, 10.0, 5.0)            # gate-channel distances, nm
MASS, DEGENERACY = 0.5, 4                   # rough monolayer MoS2 values
DOS = (DEGENERACY * MASS * const.m_e / (2 * np.pi * const.hbar**2)
       * const.e * 1e-18)                   # eV^-1 nm^-2
ALPHA = (15.0 - EPS) * 0.65                 # excess sheet polarizability, nm


def image_potential(r, d):
    """Channel potential of one charge and its image."""
    return E0 / (4 * np.pi * EPS) * (1 / np.sqrt(r**2 + S**2)
                                     - 1 / np.sqrt(r**2 + (2*d - S)**2))


def compressibility(n_e):
    """dn/dmu of a two-dimensional electron gas at temperature T."""
    return -DOS * np.expm1(-n_e / (DOS * KT))


def phi_q(q, d, eps_top=EPS, n_e=0.0, alpha=0.0):
    """Fourier potential in the channel, with optional sheet response."""
    denominator = q * (EPS * (1 + np.exp(-2*q*d))
                       - eps_top * np.expm1(-2*q*d))
    external = -E0 * np.exp(-q*S) * np.expm1(-2*q*(d - S)) / denominator
    green = -np.expm1(-2*q*d) / denominator
    response = E0 * compressibility(n_e) + alpha * q**2
    return external / (1 + response * green)


def sigma(d, smooth=0.0, **options):
    """Rms potential from the power spectrum n |phi(q)|^2."""
    t = np.linspace(np.log(1e-8), np.log(60.0), 6001)
    q = np.exp(t)
    density = (q**2 / (2*np.pi) * N_CHARGE * phi_q(q, d, **options)**2
               * np.exp(-(q * smooth)**2))
    return np.sqrt(simpson(density, x=t))


def sigma_log(d):
    """Closed form of the total rms potential."""
    return E0 / EPS * np.sqrt(N_CHARGE / (8*np.pi)
                              * np.log(d**2 / (S * (2*d - S))))


def poisson_solver(q, d, source_depth=S, eps_top=EPS, response=0.0,
                   metal_length=0.0):
    """Finite differences across the stack; returns channel potential."""
    h = 0.02
    channel = round(d / h)
    source = round((d - source_depth) / h)
    size = channel + round(2.0 / h) + 1
    eps_face = np.where(np.arange(size - 1) < channel, EPS, eps_top)
    diagonal = np.zeros(size)
    diagonal[:-1] += eps_face / h + q**2 * h * eps_face / 2
    diagonal[1:] += eps_face / h + q**2 * h * eps_face / 2
    diagonal[0] += 1 / metal_length if metal_length else 1e9
    diagonal[-1] += eps_top * q             # decaying field above the stack
    diagonal[channel] += response
    bands = np.zeros((3, size))
    bands[0, 1:] = -eps_face / h
    bands[1] = diagonal
    bands[2, :-1] = -eps_face / h
    charge = np.zeros(size)
    charge[source] = E0
    return solve_banded((1, 1), bands, charge)[channel]


def close(a, b, tolerance):
    return abs(a / b - 1) < tolerance


# Image construction against direct solution of Poisson's equation.
radius = np.linspace(0.0, 4000.0, 80001)
for q in (0.02, 0.2, 1.0):
    hankel = simpson(2*np.pi*radius * j0(q*radius)
                     * image_potential(radius, 5.0), x=radius)
    direct = poisson_solver(q, 5.0)
    assert close(hankel, direct, 2e-3)
    assert close(phi_q(q, 5.0), direct, 1e-3)
    far_side = E0 / (2*EPS*q) * np.exp(-q*S) * (1 - np.exp(-2*q*5.0))
    assert close(far_side, poisson_solver(q, 5.0, source_depth=-S), 1e-3)
    sheet = E0 * compressibility(0.01) + ALPHA * q**2
    assert close(phi_q(q, 5.0, eps_top=1.0, n_e=0.01, alpha=ALPHA),
                 poisson_solver(q, 5.0, eps_top=1.0, response=sheet), 1e-3)

# Dipole tail and parallel-plate limit.
tail = E0 * 5.0 * (5.0 - S) / (2*np.pi*EPS*1000.0**3)
assert close(image_potential(1000.0, 5.0), tail, 1e-3)
assert close(poisson_solver(1e-4, 5.0), E0 * (5.0 - S) / EPS, 2e-3)

# Total variance: sum over random charges in real space, no Fourier step.
log_r = np.linspace(-12.0, 16.0, 20001)
r_log = np.exp(log_r)
real_space = []
for d in GATES:
    variance = N_CHARGE * simpson(2*np.pi*r_log**2
                                  * image_potential(r_log, d)**2, x=log_r)
    real_space.append(np.sqrt(variance))
    assert close(real_space[-1], sigma_log(d), 1e-4)
    assert close(sigma(d), sigma_log(d), 1e-4)
assert all(a > b for a, b in zip(real_space, real_space[1:]))

# Smoothed variance: simulated maps of random charges with their images.
rng = np.random.default_rng(7)
cells, step, maps = 512, 2.0, 150
axis = np.fft.fftfreq(cells) * cells * step
distance = np.hypot(axis[:, None], axis[None, :])
kernels = {d: gaussian_filter(image_potential(distance, d), L / step,
                              mode="wrap", truncate=6.0)
           for d in (30.0, 5.0)}
transforms = {d: np.fft.rfft2(k) for d, k in kernels.items()}
mean_count = N_CHARGE * step**2
mean_square = {d: 0.0 for d in kernels}
for _ in range(maps):
    excess = rng.poisson(mean_count, (cells, cells)) - mean_count
    excess_q = np.fft.rfft2(excess)
    for d in kernels:
        field = np.fft.irfft2(excess_q * transforms[d], s=(cells, cells))
        mean_square[d] += np.mean(field**2) / maps
simulated = {d: np.sqrt(v) for d, v in mean_square.items()}
for d in simulated:                         # sampling error about 1 percent
    assert close(simulated[d], sigma(d, L), 0.05)


def sigma_capacitor(d, smooth):
    """Patch count fluctuation times parallel-plate potential."""
    return E0 * (d - S) * np.sqrt(N_CHARGE) / (2*np.sqrt(np.pi)*EPS*smooth)


assert close(sigma(5.0, 2000.0), sigma_capacitor(5.0, 2000.0), 5e-3)


# Carrier response against a differentiated Fermi integral.
def electron_density(mu):
    return quad(lambda en: DOS * expit((mu - en) / KT), 0, 1.5,
                epsabs=1e-12, epsrel=1e-10, limit=200)[0]


slope = (electron_density(0.031) - electron_density(0.029)) / 0.002
assert close(slope, compressibility(electron_density(0.03)), 1e-3)

# Imperfect metal: finite screening length in the gate.
METAL = 0.05
metal_rise = (poisson_solver(1e-3, 5.0, metal_length=METAL)
              / poisson_solver(1e-3, 5.0))
assert close(metal_rise, 1 + EPS * METAL / (5.0 - S), 1e-3)

# Oxide field and tunnelling for a 1 V drop over the thinnest oxide.
DROP, BARRIER, OXIDE_MASS = 1.0, 3.0, 0.4
field_mv_cm = DROP / 5.0 * 10
decay = np.sqrt(2*OXIDE_MASS*const.m_e*const.e) / const.hbar * 1e-9
action = quad(lambda x: decay * np.sqrt(BARRIER - DROP*x/5.0), 0, 5.0)[0]
log_transmission = -2 * action / np.log(10)

print(f"oxide relative permittivity: {EPS}")
print(f"charge density: {N_CHARGE*1e14:.1e} cm^-2")
print(f"charge-channel distance s: {S} nm; smoothing L: {L} nm")
print(f"e/eps: {E0/EPS:.3f} V nm; kT/e at 300 K: {KT*1e3:.2f} mV")
print("One charge, potential 100 nm away along the channel:")
bare = E0 / (4*np.pi*EPS*np.hypot(100.0, S))
print(f"  no gate: {bare*1e3:.3f} mV")
for d in GATES:
    print(f"  gate {d:.0f} nm: {image_potential(100.0, d)*1e3:.4f} mV")
print("phi(q) with gate / without gate:")
for wavelength in (10.0, 100.0, 1000.0):
    q = 2*np.pi / wavelength
    free = E0 * np.exp(-q*S) / (2*EPS*q)
    ratios = [phi_q(q, d) / free for d in GATES]
    print(f"  wavelength {wavelength:.0f} nm, gates 300/30/10/5 nm: "
          + " ".join(f"{x:.4f}" for x in ratios))
print("Rms potential: total, smoothed, capacitor estimate of smoothed:")
for d in GATES:
    print(f"  gate {d:.0f} nm: {sigma_log(d)*1e3:.2f}, "
          f"{sigma(d, L)*1e3:.2f}, {sigma_capacitor(d, L)*1e3:.2f} mV; "
          f"4 pi (d-s) = {4*np.pi*(d-S):.0f} nm")
for d in simulated:
    print(f"simulated smoothed rms, gate {d:.0f} nm: "
          f"{simulated[d]*1e3:.2f} mV")
print(f"30 to 5 nm reduction: total {sigma_log(30.)/sigma_log(5.):.2f}x, "
      f"smoothed {sigma(30., L)/sigma(5., L):.2f}x")
print("Neglected effects; rms in mV at gate 30 nm, then 5 nm:")
print(f"  sheet polarizability used: {ALPHA:.2f} nm")
variants = {"base model": {}, "air above": {"eps_top": 1.0},
            "polarizable layer": {"alpha": ALPHA},
            "carriers 1e9 cm^-2": {"n_e": 1e-5},
            "carriers 1e12 cm^-2": {"n_e": 1e-2}}
reductions = {}
for name, options in variants.items():
    total = [sigma(d, **options)*1e3 for d in (30.0, 5.0)]
    smooth = [sigma(d, L, **options)*1e3 for d in (30.0, 5.0)]
    reductions[name] = smooth[0] / smooth[1]
    print(f"  {name}: total {total[0]:.2f}, {total[1]:.2f}; smoothed "
          f"{smooth[0]:.3f}, {smooth[1]:.3f}; ratio {reductions[name]:.2f}")
assert reductions["carriers 1e12 cm^-2"] < reductions["base model"]
print(f"degeneracy n/(DOS kT) at 1e12 cm^-2: {0.01/(DOS*KT):.3f}")
print(f"metal screening length {METAL} nm: long-wave potential at 5 nm "
      f"rises {100*(metal_rise-1):.1f} %")
print(f"oxide field for {DROP} V over 5 nm: {field_mv_cm:.1f} MV/cm")
print(f"log10 tunnelling probability ({BARRIER} eV barrier, mass "
      f"{OXIDE_MASS}): {log_transmission:.1f}")
print("verified")
```

Running it gives:

```
oxide relative permittivity: 3.9
charge density: 2.0e+11 cm^-2
charge-channel distance s: 1.0 nm; smoothing L: 50.0 nm
e/eps: 4.640 V nm; kT/e at 300 K: 25.85 mV
One charge, potential 100 nm away along the channel:
  no gate: 3.692 mV
  gate 300 nm: 3.0840 mV
  gate 30 nm: 0.5120 mV
  gate 10 nm: 0.0647 mV
  gate 5 nm: 0.0147 mV
phi(q) with gate / without gate:
  wavelength 10 nm, gates 300/30/10/5 nm: 1.0000 1.0000 1.0000 0.9934
  wavelength 100 nm, gates 300/30/10/5 nm: 1.0000 0.9739 0.6773 0.3951
  wavelength 1000 nm, gates 300/30/10/5 nm: 0.9767 0.3054 0.1069 0.0490
Rms potential: total, smoothed, capacitor estimate of smoothed:
  gate 300 nm: 92.66, 59.39, 350.03 mV; 4 pi (d-s) = 3757 nm
  gate 30 nm: 68.32, 22.12, 33.95 mV; 4 pi (d-s) = 364 nm
  gate 10 nm: 53.34, 8.94, 10.54 mV; 4 pi (d-s) = 113 nm
  gate 5 nm: 41.84, 4.30, 4.68 mV; 4 pi (d-s) = 50 nm
simulated smoothed rms, gate 30 nm: 22.22 mV
simulated smoothed rms, gate 5 nm: 4.36 mV
30 to 5 nm reduction: total 1.63x, smoothed 5.14x
Neglected effects; rms in mV at gate 30 nm, then 5 nm:
  sheet polarizability used: 7.21 nm
  base model: total 68.32, 41.84; smoothed 22.117, 4.299; ratio 5.14
  air above: total 103.99, 61.44; smoothed 27.776, 4.563; ratio 6.09
  polarizable layer: total 61.02, 33.98; smoothed 21.940, 4.286; ratio 5.12
  carriers 1e9 cm^-2: total 67.37, 41.69; smoothed 21.319, 4.264; ratio 5.00
  carriers 1e12 cm^-2: total 13.23, 12.69; smoothed 0.637, 0.484; ratio 1.32
degeneracy n/(DOS kT) at 1e12 cm^-2: 0.093
metal screening length 0.05 nm: long-wave potential at 5 nm rises 4.9 %
oxide field for 1.0 V over 5 nm: 2.0 MV/cm
log10 tunnelling probability (3.0 eV barrier, mass 0.4): -22.2
verified
```
